\section*{From Abbe source points to Hopkins transmission cross coefficients}

A grating mask is imaged onto a wafer by a projection lens and an extended source. The aim is to write its image as a double sum over diffraction orders, in which source and lens enter through one function of two frequencies. At each \emph{Predict} prompt, cover the text below and write down your answer before reading on.

\subsection*{1. Premises and conventions}

The light is quasi-monochromatic with vacuum wavelength $\lambda$, and the field is treated as a scalar. Let $X$ be the position at the wafer. Mask positions are multiplied by the magnification, so that mask and image share this coordinate. With $\mathrm{NA}$ the wafer-side numerical aperture, define
\begin{equation}
x=\frac{\mathrm{NA}}{\lambda}\,X ,
\end{equation}
so that spatial frequencies conjugate to $x$ are measured in units of $\mathrm{NA}/\lambda$. Four premises are used.

\begin{enumerate}
\item \textbf{Mask.} The mask has period $p$ and acts by multiplying the incident field by
\begin{equation}
t(x)=\sum_m a_m e^{2\pi i f_m x},\qquad f_m=\frac{m\lambda}{p\,\mathrm{NA}} .
\label{mask}
\end{equation}
The function $t$ is the same for every direction of illumination.
\item \textbf{Source.} The source point labelled $s$ illuminates the mask with the plane wave $e^{2\pi i s x}$. Different source points are mutually incoherent. Their weights satisfy $S(s)\ge 0$ and $\int S(s)\,ds=1$, and $S(s)=0$ for $|s|>\sigma$.
\item \textbf{Lens.} The lens is linear and shift-invariant. It multiplies a component $e^{2\pi i f x}$ by the bounded pupil function $P(f)$, which vanishes for $|f|>1$.
\item \textbf{Intensity.} Intensity is the time average of the squared modulus of the field, in units in which a plane wave of unit amplitude has intensity 1.
\end{enumerate}

\subsection*{2. One source point}

\emph{Predict: when source point $s$ is lit, at which frequency does order $m$ enter the pupil?}

The field behind the mask is the product $t(x)e^{2\pi i s x}$. Multiplying exponentials adds their frequencies, so order $m$ arrives at $s+f_m$. Tilting the illumination shifts the whole diffraction pattern across the pupil. The lens weights each component, giving
\begin{equation}
E_s(x)=\sum_m a_m P(s+f_m)\,e^{2\pi i (s+f_m)x} .
\label{field}
\end{equation}

This sum is finite. If $|f_m|>1+\sigma$, then $|s+f_m|\ge |f_m|-|s|>1$ for every source point, and the pupil function is zero. A periodic mask has finitely many orders with $|f_m|\le 1+\sigma$.

\emph{Predict: in $|E_s|^2$, what happens to the factor $e^{2\pi i s x}$?}

Multiply (\ref{field}) by its complex conjugate, using a second index $n$ for the conjugate sum. The factor $e^{2\pi i s x}$ meets $e^{-2\pi i s x}$ and cancels:
\begin{equation}
|E_s(x)|^2=\sum_{m,n} a_m a_n^*\,P(s+f_m)P^*(s+f_n)\,e^{2\pi i (f_m-f_n)x} .
\label{onepoint}
\end{equation}
The source position now appears in the pupil factors alone.

\subsection*{3. The whole source}

Mutually incoherent fields have cross terms that average to zero in time, so intensities add. This is Abbe's source integration:
\begin{equation}
I(x)=\int S(s)\,|E_s(x)|^2\,ds .
\label{abbe}
\end{equation}

\emph{Predict: which factors of (\ref{onepoint}) can leave the source integral?}

The double sum is finite and its terms are integrable, so sum and integral may be exchanged. The mask coefficients and the exponential do not depend on $s$ and move outside. What remains is the transmission cross coefficient,
\begin{equation}
\mathrm{TCC}(f,g)=\int S(s)\,P(s+f)\,P^*(s+g)\,ds ,
\label{tcc}
\end{equation}
and the image becomes
\begin{equation}
I(x)=\sum_{m,n} a_m a_n^*\,\mathrm{TCC}(f_m,f_n)\,e^{2\pi i (f_m-f_n)x} .
\label{hopkins}
\end{equation}
This is Hopkins' form. The mask enters through $a_m$ and $f_m$, while the TCC contains the source and the pupil.

Conjugating (\ref{tcc}) gives $\mathrm{TCC}(g,f)=\mathrm{TCC}(f,g)^*$. The terms $(m,n)$ and $(n,m)$ in (\ref{hopkins}) are therefore complex conjugates, and their sum is real, as an intensity must be.

\subsection*{4. The disc source and its two limits}

For a mask periodic in two directions, the same steps hold with $x$, $s$, $f$ and $g$ replaced by vectors and products such as $fx$ by scalar products. Take a uniform disc source, $S=1/(\pi\sigma^2)$ for $|s|\le\sigma$, and an aberration-free lens in focus, $P=1$ for $|f|\le 1$.

\emph{Predict: what shape does the integral (\ref{tcc}) measure?}

The integrand equals $1/(\pi\sigma^2)$ where three conditions hold together: $|s|\le\sigma$, $|s+f|\le 1$ and $|s+g|\le 1$. Elsewhere it is zero. Hence
\begin{equation}
\mathrm{TCC}(f,g)=\frac{\mbox{area common to the three discs}}{\pi\sigma^2} ,
\end{equation}
where the source disc is centred at $0$ and the two pupil discs at $-f$ and $-g$.

\textbf{Small source.} Return to a general pupil and let $P$ be continuous at $f$ and $g$. Since $S$ is non-negative and integrates to 1,
\begin{equation}
|\mathrm{TCC}(f,g)-P(f)P^*(g)|\le \sup_{|s|\le\sigma}|P(s+f)P^*(s+g)-P(f)P^*(g)| .
\end{equation}
The right side tends to zero as $\sigma\to 0$ by continuity. The TCC then factorises. If no order lies at a discontinuity of $P$, the double sum becomes a squared modulus, which is the coherent image:
\begin{equation}
I(x)\to\Bigl|\sum_m a_m P(f_m)e^{2\pi i f_m x}\Bigr|^2 .
\end{equation}

\textbf{Large source.} Return to the disc source and the in-focus pupil.

\emph{Predict: if the source disc covers both pupil discs, which combination of $f$ and $g$ survives?}

Covering is guaranteed by $\sigma\ge 1+\max(|f|,|g|)$. The common area is then that of two unit discs whose centres are a distance $d=|f-g|$ apart. For $d\le 2$ it consists of two equal circular segments, each cut off by a chord at distance $d/2$ from a centre:
\begin{equation}
4\int_{d/2}^{1}\sqrt{1-u^2}\,du
=2\left[\arccos\frac d2-\frac d2\sqrt{1-\frac{d^2}{4}}\,\right] .
\end{equation}
For $d>2$ it is zero. At $f=g=0$ the area is $\pi$, so $\mathrm{TCC}(0,0)=1/\sigma^2$. This falls as the source grows, because source points outside the pupil send no undiffracted light to the wafer. Dividing by it leaves, for $d\le 2$,
\begin{equation}
\frac{\mathrm{TCC}(f,g)}{\mathrm{TCC}(0,0)}
=\frac2\pi\left[\arccos\frac d2-\frac d2\sqrt{1-\frac{d^2}{4}}\,\right] .
\end{equation}
This is the incoherent optical transfer function (OTF), the normalised autocorrelation of the pupil. It is the normalised TCC, not the TCC itself, that takes the OTF form.

\subsection*{5. Slit pupil and slit source}

In one dimension discs become intervals. Let $P=1$ for $|f|\le 1$ and zero elsewhere, and let $S=1/(2\sigma)$ for $|s|\le\sigma$. The integral (\ref{tcc}) measures the common length of
\begin{equation}
[-\sigma,\sigma],\qquad [-1-f,\,1-f],\qquad [-1-g,\,1-g] .
\end{equation}

\emph{Predict: which endpoints bound the common interval?}

Its right end is the smallest of the right ends, and its left end is the largest of the left ends. With $u=\max(f,g)$ and $v=\min(f,g)$, these are $\min(\sigma,1-u)$ and $-\min(\sigma,1+v)$. Subtracting, and setting a negative length to zero,
\begin{equation}
\mathrm{TCC}(f,g)=\frac{1}{2\sigma}\max\bigl[0,\ \min(\sigma,1-u)+\min(\sigma,1+v)\bigr] .
\label{slit}
\end{equation}
This is piecewise linear in $f$ and $g$. For $\sigma\ge 1+\max(|f|,|g|)$ both minima select the pupil edges, and division by $\mathrm{TCC}(0,0)=1/\sigma$ gives the triangular function $\max(0,1-|f-g|/2)$.

Now take $\sigma\le 1$ and a first order with $1-\sigma\le f\le 1$. Three coefficients follow from (\ref{slit}):
\begin{equation}
\mathrm{TCC}(0,0)=1,
\end{equation}
\begin{equation}
A\equiv\mathrm{TCC}(f,0)=\mathrm{TCC}(f,f)=\frac{1-f+\sigma}{2\sigma},
\end{equation}
\begin{equation}
B\equiv\mathrm{TCC}(f,-f)=\frac{1-f}{\sigma} .
\end{equation}
Replacing $s$ by $-s$ in (\ref{tcc}) shows that reversing the signs of both arguments changes nothing, so the order at $-f$ has the same $A$.

\emph{Predict: what fraction of the source sends at least one first order through the pupil?}

The fraction passing the order at $f$ is $A$, the fraction passing the order at $-f$ is $A$, and the fraction passing both is $B$. Counting the overlap once gives $A+A-B=1$. Every source point therefore passes the zero order and at least one first order. If also $2f>1+\sigma$, no higher order enters the pupil; a fraction $B$ of the source then gives three-beam imaging, and the remaining $1-B$ gives two-beam imaging.

\subsection*{6. Numerical illustration: a line-space grating}

Take $\lambda=193$ nm, $\mathrm{NA}=0.85$, $\sigma=0.5$ and $p=240$ nm. The model mask transmits fully for $|X|<p/4$ in each period and is opaque elsewhere. Its Fourier coefficients are
\begin{equation}
a_m=\frac1p\int_{-p/4}^{p/4}e^{-2\pi i mX/p}\,dX=\frac{\sin(\pi m/2)}{\pi m},
\end{equation}
with $a_0=1/2$ and $a_{\pm1}=1/\pi$.

The first order lies at
\begin{equation}
f_1=\frac{\lambda}{p\,\mathrm{NA}}=0.946 .
\end{equation}
This is between $1-\sigma$ and 1, so the formulas for $A$ and $B$ apply. Since $2f_1>1+\sigma$, orders beyond the first do not contribute. The coefficients are
\begin{equation}
A=0.554,\qquad B=0.108 .
\end{equation}

\emph{Predict: how many pairs $(m,n)$ feed the $\cos(2\pi X/p)$ term?}

Four pairs have $m-n=\pm1$: $(1,0)$, $(0,-1)$, $(0,1)$ and $(-1,0)$. Each has coefficient $a_0a_1A$, which gives $4a_0a_1A\cdot\cos\theta$ after dividing the pairs into exponentials of opposite sign, with $\theta=2\pi X/p$. The pairs $(1,-1)$ and $(-1,1)$ give $2a_1^2B\cos2\theta$. Adding the three diagonal terms,
\begin{equation}
I=\frac14+\frac{2}{\pi^2}\,A+\frac{2}{\pi}\,A\cos\theta+\frac{2}{\pi^2}\,B\cos2\theta .
\label{image}
\end{equation}

To locate the extrema, differentiate:
\begin{equation}
\frac{dI}{d\theta}=-\sin\theta\left[\frac{2}{\pi}\,A+\frac{8}{\pi^2}\,B\cos\theta\right] .
\end{equation}
Here $A>4B/\pi$, so the bracket stays positive. The maximum is at $\theta=0$, the centre of the opening, and the minimum is at $\theta=\pi$, the centre of the opaque line:
\begin{equation}
I_{\max}=0.737,\qquad I_{\min}=0.0315 .
\end{equation}
The contrast is
\begin{equation}
\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}
=\frac{(2/\pi)\,A}{1/4+(2/\pi^2)(A+B)}=0.918 .
\end{equation}

\emph{Predict: how can $I_{\max}$ be checked without the TCC?}

Return to Abbe's picture. At $\theta=0$ all passed orders add in phase. Three-beam points each give intensity $(1/2+2/\pi)^2$, and two-beam points give $(1/2+1/\pi)^2$. Weighting them by their source fractions,
\begin{equation}
I_{\max}=B\left(\frac12+\frac2\pi\right)^2+(1-B)\left(\frac12+\frac1\pi\right)^2=0.737 ,
\end{equation}
in agreement with the Hopkins sum.